# Equal-free-energy composition and common tangent in hafnia-zirconia solid solutions

## What the symmetries allow

Let $g_A(x)$ and $g_B(x)$ be the free energies per cation of two phases of $\mathrm{Hf}_{1-x}\mathrm{Zr}_x\mathrm{O}_2$, at one temperature and pressure. In a diffusionless transformation the crystal changes structure while $x$ stays fixed. Its chemical driving force vanishes at a composition $c$ where $g_A(c)=g_B(c)$. If the cations can diffuse, equilibrium is set instead by a line that touches $g_A$ at $a$ and $g_B$ at $b$. The question is how $c$ is placed relative to $a$ and $b$.

The energy references of the two end members are arbitrary. Changing them adds the same linear function to both phases:

$$g_i(x)\to g_i(x)+\alpha+\beta x,\qquad i=A,B.$$

This leaves the difference $D=g_A-g_B$ and the curvatures $g_i''$ unchanged. The common tangent gains the same linear function, so $a$, $b$ and $c$ stay where they are. The individual slopes do change, so a criterion such as "the slope is zero at $c$" could not be right. An ordering of $a$, $c$ and $b$ is an admissible answer.

The same reasoning fixes the width of a narrow interval. Near $c$, keep only the slope difference $s=D'(c)>0$ and the curvatures $k_A,k_B$ at $c$. All three are energies, because $x$ has no dimension. Stretching $x-c$ by a factor $\lambda$ multiplies the quadratic terms by $\lambda^2$. The linear term scales in the same way if $s$ is also multiplied by $\lambda$. The width is therefore proportional to $s$, and dimensions require

$$b-a=\frac{s}{\sqrt{k_Ak_B}}\,f\!\left(\frac{k_A}{k_B}\right).$$

Reflecting $x$ about $c$ while exchanging the phase labels preserves $s$ and the width, so $f(r)=f(1/r)$. Symmetry goes no further; the value $f=1$ is derived below.

## Assumptions and statement

Both functions are continuous on $0\le x\le1$ and have continuous derivatives inside. They are strictly convex, which means that $g_i'$ increases strictly with $x$. Ideal mixing entropy makes $g_i'\to-\infty$ at $x=0$ and $g_i'\to+\infty$ at $x=1$. The phases are stress-free, and interface energy is left out. The algebra uses atomic units, with the thermal energy written as $\theta$.

Suppose first that $D$ has one zero $c$, and that the two slopes differ there. The result is

$$a<c<b,$$

where $a$ is the left contact of the common tangent and $b$ the right one. Strict convexity alone does not make the zero of $D$ unique, so the case of several zeros is treated separately.

## First derivation: from the tangent to the crossing

Take a common tangent $L(x)$ with slope $m$, and call the phase at its left contact $A$. The contacts cannot coincide, since the curves would then meet with equal slopes, which has been excluded.

The function $g_A-L$ vanishes at $a$. Its derivative $g_A'-m$ is negative to the left of $a$ and positive to the right, because $g_A'$ increases strictly and equals $m$ at $a$. Hence $g_A>L$ except at $a$. In the same way, $g_B>L$ except at $b$. At the two contacts,

$$D(a)=L(a)-g_B(a)<0,\qquad D(b)=g_A(b)-L(b)>0.$$

Since $D$ is continuous, it has a zero between $a$ and $b$. By assumption $D$ has only one zero, so this zero is $c$, and $a<c<b$.

The assumption of a single zero is not needed for uniqueness inside the interval. For $a<x<b$, point $x$ lies to the right of the contact of $A$ and to the left of the contact of $B$, so

$$g_A'(x)>m>g_B'(x),\qquad D'(x)>0.$$

At $x=a$ the first inequality becomes an equality, and at $x=b$ the second does; the other remains strict, so $D'>0$ holds there too. Thus each tangent interval contains exactly one crossing, whatever the curves do elsewhere.

## Second derivation: from the crossing to the tangent

Now start from $c$ and assume nothing about a tangent. Label the phases so that $g_A<g_B$ to the left of $c$ and $g_A>g_B$ to the right. Write $s_A=g_A'(c)$ and $s_B=g_B'(c)$; then $s_A>s_B$.

For each slope $m$ define

$$\phi_i(m)=\min_x\,[g_i(x)-mx].$$

The end slopes and strict convexity ensure one minimum, at a point $x_i(m)$ where $g_i'(x_i)=m$. The number $\phi_i(m)$ is the intercept at $x=0$ of the tangent to $g_i$ with slope $m$. A common tangent is therefore a zero of

$$F(m)=\phi_A(m)-\phi_B(m).$$

First take $m\ge s_A$. Then $x_A(m)\ge c$, so $g_A(x_A)\ge g_B(x_A)$, and

$$\phi_A(m)=g_A(x_A)-mx_A\ge g_B(x_A)-mx_A\ge\phi_B(m).$$

If $x_A>c$, the first inequality is strict. If $x_A=c$, then $m=s_A>s_B$, so the minimum of $B$ is not at $c$ and the second inequality is strict. Hence $F(m)>0$.

For $m\le s_B$, the minimum of $B$ lies at $x_B\le c$, where $g_B\ge g_A$. Exchanging the roles of the phases gives

$$\phi_B(m)=g_B(x_B)-mx_B\ge g_A(x_B)-mx_B\ge\phi_A(m).$$

One inequality is again strict, so $F(m)<0$. Every zero of $F$ therefore lies in $s_B<m<s_A$, and by continuity there is at least one.

In that range the contacts are ordered. From $g_A'(x_A)=m<g_A'(c)$ follows $x_A<c$, and from $g_B'(x_B)=m>g_B'(c)$ follows $x_B>c$. This is the result $a<c<b$.

The tangent is also unique. Using the minimizer for $m$ as a trial point at slope $m'$, and the reverse, gives

$$-(m'-m)x_i(m')\le\phi_i(m')-\phi_i(m)\le-(m'-m)x_i(m).$$

Dividing by $m'-m$ and letting $m'\to m$ yields $\phi_i'(m)=-x_i(m)$, because $x_i(m)$ is continuous. Hence

$$F'(m)=x_B(m)-x_A(m)>0,\qquad s_B<m<s_A,$$

and $F$ has one zero.

## Several crossings, or none

Suppose $D$ has several zeros, and let $c$ be one with unequal slopes, labelled so that $s_A>s_B$. At $m=s_A$ the minimum of $A$ is at $c$, while that of $B$ is elsewhere. Therefore $\phi_A=g_B(c)-mc>\phi_B$. At $m=s_B$ the inequality is reversed. With $F'>0$ between these slopes, one tangent again brackets $c$.

No other tangent interval can contain $c$. If $A$ touches on the left and $B$ on the right, the slope must lie between $s_B$ and $s_A$, where $F$ has one zero. If $B$ touches on the left and $A$ on the right, then $m<s_B$ and $m>s_A$, which contradicts $s_A>s_B$. Crossings with unequal slopes and common tangents with separate contacts are thus paired one to one.

A simple case, in units of $\theta$, is

$$D(x)=x(1-x)-0.16,$$

obtained with interaction energies 1 for $A$ and 0 for $B$ and a constant offset 0.16 in $g_B$. The crossings are 0.2 and 0.8. Their tangent intervals are 0.144 to 0.255 and 0.745 to 0.856, with the phases exchanged in the second.

The pairing was also tested on 150 random strictly convex pairs, built from ideal mixing plus polynomial terms. They had 138 crossings, at most two in one pair. Each crossing composition lay within the range of its own edge of the lower convex hull, an edge joining the two phases, and $D$ was monotonic across that edge.

When the slopes at a zero are equal, one line touches both curves at that point and the interval has zero width. When $D$ has no zero, the first derivation shows that no common tangent exists.

## What each derivation assumes

The first derivation takes the tangent as given. It makes no use of the infinite end slopes and therefore also holds on a restricted composition range, provided a common tangent exists there. Its sign change needs less than convexity: it is enough that $L$ lies below $g_B$ at $a$ and below $g_A$ at $b$. Strict convexity guarantees this and also makes the crossing in the interval unique.

The second derivation takes the crossing as given. It uses the end slopes so that every slope $m$ has a contact inside the composition range. Less would do: it is enough that $A$ has a contact of slope $s_B$ and $B$ a contact of slope $s_A$ inside the range. In return it proves that the tangent exists, and it encloses the tangent slope between two known numbers.

Both derivations can fail for a non-convex phase. For the first, a tangent may have no crossing between its contacts. Take

$$g_A=(x-0.3)^2,\qquad g_B=10(x-0.5)^2(x-0.4).$$

The line $y=0$ touches $g_A$ at 0.3 and $g_B$ at 0.5. At $x=0.3$, however, $g_B=-0.04$ lies below the line, so $D(0.3)=+0.04$. For $0.3<x\le0.4$, $g_B\le0<g_A$. For $0.4<x\le0.5$, $g_B<0.01<g_A$. There is no crossing between the contacts; the curves cross at 0.738. The line is a local tangent and does not describe global equilibrium.

For the second derivation, a crossing may have no global tangent. Suppose $g_B$ has two minima with a hump between them, and one line touches it near both. If $g_A$ stays above that line everywhere but dips below the hump, the curves cross between the two contacts, yet equilibrium there involves only phase $B$.

## Energy forgone and the narrow interval

Let the curves now have continuous second derivatives, positive at $c$. A homogeneous crystal at $c$ lies above the partitioned mixture by

$$P=g_A(c)-L(c)=g_B(c)-L(c).$$

Because $g_A-L$ and its first derivative vanish at $a$, integrating twice gives the first expression below. Integrating from $b$ gives the second:

$$P=\int_a^c(c-t)\,g_A''(t)\,dt=\int_c^b(t-c)\,g_B''(t)\,dt.$$

Put $u=c-a$ and $v=b-c$. For a narrow interval, replace the curvatures by their values at $c$:

$$P\simeq\tfrac12k_Au^2\simeq\tfrac12k_Bv^2,\qquad \frac uv\simeq\sqrt{\frac{k_B}{k_A}}.$$

The slopes obey $s_A-m\simeq k_Au$ and $m-s_B\simeq k_Bv$. Their sum is $s\simeq k_Au+k_Bv$. With $w=\sqrt{k_A}\,u=\sqrt{k_B}\,v$, this becomes $s=w(\sqrt{k_A}+\sqrt{k_B})$, and

$$b-a\simeq w\left(\frac1{\sqrt{k_A}}+\frac1{\sqrt{k_B}}\right)=\frac{s}{\sqrt{k_Ak_B}}.$$

This is the form required by symmetry, with $f=1$. Also,

$$P\simeq\frac{w^2}{2}=\frac{s^2}{2(\sqrt{k_A}+\sqrt{k_B})^2}.$$

## Monoclinic and tetragonal phases at 1700 K

Let $A$ be the monoclinic phase M and $B$ the tetragonal phase T. In a mean-field regular-solution model,

$$g_i=(1-x)e_{i0}+xe_{i1}+\Omega_ix(1-x)+\theta[x\ln x+(1-x)\ln(1-x)].$$

The curvature is $\theta/[x(1-x)]-2\Omega_i$. Its least value, at $x=1/2$, is $4\theta-2\Omega_i$, so $\Omega_i<2\theta$ ensures strict convexity.

The end-member energies of M are set to zero. Those of the tetragonal phase are $H_j(1-T/T_j)$ at temperature $T$, where $H_j$ is the transformation enthalpy and $T_j$ the transition temperature. The inputs are chosen to be of roughly the right size: 0.09 eV and 2000 K for hafnia, and 0.06 eV and 1450 K for zirconia. The interactions $\Omega_M=0.06$ eV and $\Omega_T=0.04$ eV are assumed. At 1700 K, $\theta=0.1465$ eV, so both phases are convex.

The end-member differences, T minus M, are $0.09(1-0.85)$ eV $=13.500$ meV for hafnia and $-10.345$ meV for zirconia. Ideal mixing cancels from $D$, leaving, in meV,

$$-D(x)=13.500(1-x)-10.345x-20x(1-x)=13.500-43.845x+20x^2.$$

The root in the composition range is

$$c=\frac{43.845-\sqrt{43.845^2-4(20)(13.500)}}{40}=0.3705.$$

The slope difference is $s=43.845-40c=29.02$ meV. Since $D'=43.845-40x$ is positive for all $0\le x\le1$, this is the only crossing. The tangent contacts are

$$a=0.3429,\qquad b=0.3978.$$

At $c$ the curvatures are $k_M=0.5081$ eV and $k_T=0.5481$ eV. The narrow-interval law gives $0.02902/\sqrt{0.5081\times0.5481}=0.0550$, against the actual width 0.0549. The energy forgone is $P=0.199$ meV, or $7.32\times10^{-6}$ hartree, per cation.

The position within the interval is more delicate. The actual ratio is $u/v=0.02762/0.02725=1.014$, while the leading law gives 1.039. The third derivative, common to both phases, accounts for the difference:

$$q=\theta\left[\frac1{(1-c)^2}-\frac1{c^2}\right]=-0.697\ \text{eV}.$$

Using $g_i''(t)\simeq k_i+q(t-c)$ in the integrals gives

$$\tfrac12k_Mu^2-\tfrac13qu^3=\tfrac12k_Tv^2+\tfrac13qv^3.$$

To first order in $q$, this multiplies the leading ratio by $1+qu/(3k_M)+qv/(3k_T)=0.976$, which brings it to within 0.001 of the actual ratio. The correction can even reverse the order: at 1900 K the leading law gives 1.013, but the actual ratio is 0.945. A small curvature difference alone therefore does not decide which contact is nearer to $c$.

At fixed $x$, the condition $D=0$ can be solved for temperature:

$$T_0(x)=\frac{(1-x)H_{\rm Hf}+xH_{\rm Zr}+(\Omega_T-\Omega_M)x(1-x)}{(1-x)H_{\rm Hf}/T_{\rm Hf}+xH_{\rm Zr}/T_{\rm Zr}}.$$

With the same parameters, $a,c,b$ are 0.762, 0.773, 0.783 at 1500 K and 0.098, 0.110, 0.123 at 1900 K. The $T_0$ curve lies between the two phase boundaries at these temperatures, as the theorem requires.

## Driving force, strain and real films

Zero driving force does not mean that the transformation starts. If the diffusionless path must also pay an energy $W$, cooling produces M when $-D\ge W$, and heating produces T when $D\ge W$. At 1700 K the starting compositions leave the tangent interval once $W$ exceeds $|D(a)|=0.82$ meV or $D(b)=0.78$ meV respectively. For $W=1$ meV they are 0.337 and 0.406, both outside. The theorem is intact, because $W$ was charged to one construction and not to the other.

Terms that belong to both constructions behave differently. Giving the tetragonal phase a heat capacity larger than that of M by an assumed 0.5 Boltzmann constants per cation moves $a,c,b$ to 0.311, 0.338, 0.365. The order survives, but the old $c$ lies outside the new interval. Both constructions must therefore use the same free energies.

The example describes coarse-grained, unstrained bulk material, whereas a memory capacitor has grains of roughly 10 nm and is annealed at roughly 700 K. Strain and surface energy, which the example leaves out, can then be comparable to the bulk free-energy differences. Transforming the whole of a rigidly clamped grain, with a volume strain $\epsilon=0.03$, a rough bulk modulus $K=200$ GPa and 0.035 nm³ per cation, costs $\tfrac12K\epsilon^2$ per unit volume, about 20 meV per cation. Paying for it at $c$ takes about 450 K of undercooling in this model. Shear, which twinning can partly relieve, is left out of this estimate; cracking can relieve part of the volume strain. At 1700 K the largest available driving force towards M is 13.5 meV, so under such clamping no composition would transform completely. A small transformed region costs less, because the untransformed material around it deforms. For equal isotropic elastic constants with shear modulus $G$, it pays the fraction $4G/(3K+4G)$ of the 20 meV per transformed cation, about 7.5 meV for a Poisson's ratio of 0.3. With interface energy left out, partial transformation then lowers the energy at 1700 K for $x$ below about 0.15, and at $c$ it does so after about 170 K of undercooling.

At 700 K the bulk model has no crossing: T lies above M by at least 31 meV, the least value being at pure zirconia. If T has a surface energy lower by a rough 0.3 J/m², a free spherical grain of 10 nm gains about 39 meV per cation. This reverses the order for zirconia but not for hafnia, where the bulk difference is $0.09(1-700/2000)$ eV $=58.5$ meV. A crossing then reappears if the heat capacities of the two phases are equal. The difference of 0.5 Boltzmann constants assumed above would lower T by a further 24 meV in hafnia and remove the crossing again, so the estimate does not settle whether one exists. In a 10 µm grain the same term is 0.04 meV.

A polar phase with 20 µC/cm² in a field of 1 MV/cm gains about 4.4 meV per cation. That phase is absent from the two-phase model, so the compositions found here are not design values for a ferroelectric film. On further cooling, the mean-field M phase loses strict convexity below about 350 K, and there the proof no longer applies to it. The numerical output gives the remaining inputs and values.

## Calculated quantities

```
random convex pairs: 150, crossings: 138
most crossings in one pair: 2
two-crossing case, first a,c,b: 0.1439 0.2000 0.2552
two-crossing case, second a,c,b: 0.7448 0.8000 0.8561
non-convex case: contacts 0.3, 0.5; crossing 0.7383
narrow-gap errors, ratio: 0.00009 -> 0.00004
narrow-gap errors, width: 0.00153 -> 0.00076
rough M-T temperatures Hf, Zr: 2000, 1450 K
rough M-T enthalpies Hf, Zr: 0.09, 0.06 eV
assumed interactions M, T: 0.06, 0.04 eV
example temperature: 1700 K; theta = 0.14649 eV
T minus M, pure Hf end: 13.500 meV
T minus M, pure Zr end: -10.345 meV
monoclinic contact a = 0.34291
equal-free-energy composition c = 0.37053
tetragonal contact b = 0.39778
hull contacts: 0.34290, 0.39778
common slope m = -0.076422 eV
slopes at c, M and T: -0.062097, -0.091121 eV
curvatures at c, M and T: 0.50809, 0.54809 eV
slope difference at c = 0.029024 eV
width b-a = 0.05487; narrow-gap law 0.05500
P = 0.19923 meV = 7.3217e-06 hartree
P integrals M, T: 0.19923, 0.19923 meV
margins |D(a)|, D(b): 0.8169, 0.7760 meV
1500 K: a,c,b = 0.76186 0.77291 0.78334
1600 K: a,c,b = 0.51268 0.53825 0.56256
1800 K: a,c,b = 0.20980 0.23166 0.25406
1900 K: a,c,b = 0.09802 0.10997 0.12261
700 K: least T minus M = 31.034 meV
M loses convexity below 348.1 K
barrier 1.0 meV: start on cooling x = 0.33686
same barrier: start on heating x = 0.40584
rough volume per cation 0.035 nm3; modulus 200 GPa
clamped volume strain 0.03: 19.66 meV
undercooling to pay for it at c: 450 K
rough surface-energy difference: 0.3 J/m2
surface term, 10000 nm grain: 0.0393 meV
surface term, 10 nm grain: 39.32 meV
field 1.0 MV/cm; permittivity difference 20
dielectric field term: 0.193 meV
polar phase at 20 uC/cm2: 4.37 meV
heat-capacity difference 0.5 kB per cation (assumed)
with it a,c,b = 0.31051 0.33772 0.36481
assumed cation diffusivity 1e-15 cm2/s, 10 s
cation diffusion length: 1.00 nm
```
